Unchanged Subthreshold Swing Does Not Exclude New Defect States

To simulate an oxide thin-film transistor after bias or illumination stress, one must decide what to change in the model of the fresh device. If the transfer curve has moved sideways with the same subthreshold swing, one choice is to keep the old density of states and add a fixed charge. The other is to add new states to the semiconductor. The two choices can fit the same curve and still predict different behaviour under light, where new states may change their charge. The unchanged swing would settle the matter if every new state degraded it. The following transistor shows that this is not so.

**The transistor and its Fermi window**

The device is an n-channel transistor with rough parameters of amorphous indium gallium zinc oxide. The film has thickness t = 20 nm and relative permittivity 10. It lies on 100 nm of silicon dioxide, whose capacitance per area is C_i = 34.53 nF/cm². The temperature is 300 K, so kT = 25.85 meV. The mobility is μ = 10 cm²/Vs, the width-to-length ratio is W/L = 10 and the drain voltage is V_D = 10 mV. The subthreshold curve is read from 10⁻¹³ to 10⁻¹⁰ A, which is m = 3 decades.

Let q be the positive elementary charge and n_s the electron number per area. At small drain voltage the variation of n_s along the channel can be neglected as a first approximation. Here n_s falls by about 18 % from source to drain, which displaces the fresh curve by about 5 mV at both ends of the range and so hardly affects the swing. With this approximation,

I = (W/L) μ q n_s V_D.   (1)

At the lower current this gives n_s = 6.24×10⁵ cm⁻², and at the upper one 6.24×10⁸ cm⁻².

Define u = E_F − E_C, the Fermi level measured from the conduction-band edge; it is negative in the gap. If the bands are nearly flat across the film and the electrons obey Boltzmann statistics,

n_s = N_C t exp(u/kT), hence u = kT ln[n_s/(N_C t)].   (2)

With N_C = 5×10¹⁸ cm⁻³, N_C t = 10¹³ cm⁻². The two currents therefore correspond to u = −0.429 eV and u = −0.250 eV. Each decade of current moves u by kT ln10, whatever the gate voltage needed to do it. Solving Poisson's equation through the film, with band bending included, gives −0.431 to −0.248 eV at the insulator interface. This window is 0.183 eV wide, or 5.9 % of a gap taken as 3.1 eV. The Fermi level sweeps only this small part of the gap. States somewhat outside it can still affect the swing if they are numerous; how far outside is estimated below.

**The gate voltage before stress**

Raising the electrostatic potential at the interface by δ lowers E_C by qδ and raises u by qδ. The semiconductor potential therefore contributes u/q to the gate voltage, apart from a constant. The rest falls across the insulator. By Gauss's law, with no field leaving the back of the film, the gate carries the opposite of the semiconductor charge. If the semiconductor holds a net negative charge −qM per area, the insulator voltage is qM/C_i.

The old states have a uniform density g = 10¹⁷ cm⁻³ eV⁻¹. In the Poisson solutions they are taken as neutral at u = −0.35 eV; moving this level to −1.0 eV would shift the window by about 15 meV and change the swing by less than 0.5 mV/decade. In a nearly flat film their trapped charge changes by −q g t Δu per area when u changes by Δu. Between the two currents, labelled 1 and 2,

V_G2 − V_G1 = Δu/q + (q/C_i)[g t Δu + n_s2 − n_s1].   (3)

Define the swing as the average S = (V_G2 − V_G1)/m. Insert Δu = m kT ln10 and take Δu/q out as a common factor:

S = (kT/q) ln10 [1 + (C_old + C_n)/C_i],
C_old = q² g t,  C_n = q²(n_s2 − n_s1)/Δu.   (4)

Here g is per unit energy, which accounts for the factor q². The values are C_old = 32.04 and C_n = 0.56 nF/cm², so

S = 59.5 mV × [1 + 32.60/34.53] = 115.7 mV/decade.

The Poisson solution gives 117.2 mV/decade. The flat-film formula is thus 1.3 % low relative to it.

**The counter-example**

Let stress create N = 3×10¹¹ cm⁻² acceptor states at the interface, 1.50 eV below the conduction-band edge. An acceptor is neutral when empty and has charge −q when filled. For a level at energy E measured from E_C, the occupation is

f(E,u) = 1/[1 + exp((E − u)/kT)],   (5)

with any degeneracy factor absorbed in E. The Fermi level comes closest to these states at the lower edge of the window. There the empty fraction is about

exp[−(1.50 − 0.431)/0.02585] ≈ e⁻⁴¹.

The states are filled at every measured current. They hold the same charge −qN throughout, and each current requires the same extra gate voltage:

ΔV = qN/C_i
 = (1.602×10⁻¹⁹ C × 3×10¹¹ cm⁻²)/(34.53×10⁻⁹ F/cm²)
 = 1.392 V.   (6)

The transfer curves from the Poisson solution show a shift of 1.392 V at both ends of the range and a swing change of 0.00 mV/decade to the printed precision. Defects have been created in large number, and the swing has not registered them.

For comparison, put the same number of acceptors at −0.34 eV, inside the window. They are nearly empty at the lower current and nearly full at the upper one. The shift grows from 0.040 V to 1.354 V, and the swing rises by

(1.354 − 0.040) V / 3 decades = 438 mV/decade.

The number and type of states are the same in the two cases; their energy makes the difference.

**The correct general statement**

Suppose that stress leaves the mobility and the old states unchanged, that the new states lie at the interface, and that all states follow the Fermi level during the sweep. Let D_A(E) and D_D(E) be the densities per area and energy of new acceptors and new donors. A donor is neutral when filled and has charge +q when empty. Then:

1. The shift at a given current is set by the charge of the new states at that current.
2. The swing change is set by how much their occupation changes over the measured range.

An unchanged swing therefore limits the new states that change occupation within the window. It sets no limit on states that remain full or remain empty.

**Proof**

First, equal current means an equal potential profile in the film, even when the bands bend. Let x run from the back surface to the interface. Poisson's equation is

d²u/dx² = (q²/ε_s)[n(u) + n_old(u)],   (7)

where ε_s is the film permittivity, n is the electron density and n_old is the net negative charge density of the old states divided by q. Both increase with u. Take two solutions with zero slope at the back, one starting higher than the other. Their difference starts positive with zero slope, and its second derivative is positive as long as the difference is positive. It therefore stays positive up to the interface. The higher solution has more electrons everywhere, so n_s rises steadily with the starting value, and one value of n_s belongs to one profile. Interface states do not enter equation (7); they enter only through the insulator voltage.

Now compare the stressed and fresh devices at equal current. The interface value u, the free electrons and the old trapped charge are the same and cancel in the difference. What remains is

ΔV(I) = (q/C_i)[∫D_A f dE − ∫D_D (1 − f) dE].   (8)

The minus sign appears because an empty donor is positive and reduces the gate voltage required. This proves the first part.

For the second part, differentiate equation (5):

df/du = f(1 − f)/kT.   (9)

The derivative of −(1 − f) is also +df/du, so donors and acceptors contribute with the same sign. In a nearly flat film du/d(log₁₀I) = kT ln10, and the local swing change is

ΔS = dΔV/d(log₁₀I) = ln10 (q/C_i) ∫(D_A + D_D) f(1 − f) dE ≥ 0.   (10)

Integrating over the m decades gives the change of the average swing:

m ΔS_avg = (q/C_i) ∫(D_A + D_D)(f₂ − f₁) dE.   (11)

The integral is the number of new states that become filled between the two currents. Equation (11) holds with band bending too, if f₁ and f₂ are taken at the interface. This completes the proof.

**Four positions, three outcomes**

Equation (8) gives the sign of the shift for levels well outside the window:

- Acceptors below it are full and negative: positive parallel shift.
- Donors above it are empty and positive: negative parallel shift.
- Donors below it are full and neutral: no shift.
- Acceptors above it are empty and neutral: no shift.

With 3×10¹¹ cm⁻² donors at the band edge, the computed shift is −1.392 V at both ends and the swing change is 0.03 mV/decade. The small residue follows from equation (11). At the upper edge f ≈ exp(−0.248/0.02585) ≈ 7×10⁻⁵, and 1.392 V × 7×10⁻⁵/3 ≈ 0.03 mV. Deep donors at −1.50 eV and acceptors at the band edge give shifts of 0.000 V. Even a curve that has not moved at all does not exclude new states. The band-edge acceptors would begin to charge at higher currents, as u approaches their level.

**How far away is far enough?**

For one level at distance Δ from the nearer window edge,

f(1 − f) = e^(−Δ/kT)/[1 + e^(−Δ/kT)]² ≤ e^(−Δ/kT)   (12)

at that edge, and it is smaller elsewhere in the window. If swing changes below δS cannot be resolved, equations (10) and (12) show that the level is hidden when Δ exceeds

Δ* = kT ln[ln10 qN/(C_i δS)].   (13)

For δS = 5 mV/decade the argument is 2.303 × 1.392/0.005 = 641, and Δ* = 25.85 meV × 6.46 = 0.167 eV. The distance grows only logarithmically with the number of states.

The Poisson curve for a level at this distance below the window gives a local change of 5.11 mV/decade at the edge, 2 % above the flat-film bound. The potential at the interface moves slightly more than kT ln10 per decade: the window is 0.183 eV wide instead of 0.179 eV, which is also 2 %. Averaged over the three decades, the same level changes the swing by 0.72 mV/decade, so the local criterion is the stricter one.

**What the unchanged swing does show**

By equation (11), an average swing unchanged within δS limits the number of new states filled across the window to

C_i m δS/q = (34.53×10⁻⁹ × 3 × 0.005)/(1.602×10⁻¹⁹) = 3.2×10⁹ cm⁻².   (14)

This is a useful limit, but the counter-example hides 93 times as many states outside the window.

Not every distribution can hide. Spread the 3×10¹¹ cm⁻² acceptors over a Gaussian centred at −0.60 eV with standard deviation 0.30 eV. The stretch of the computed curve corresponds to 4.97×10¹⁰ cm⁻², while the number of states between the window edges is 4.98×10¹⁰ cm⁻². The average swing rises by about 77 mV/decade, from equation (11). A parallel shift thus requires few new responding states in the window, not merely a distribution centred elsewhere.

Nor does a parallel shift prove that defects were created. A fixed charge −qN at the insulator interface adds the same qN/C_i to every gate voltage. The transfer curve cannot distinguish it from permanently filled acceptors. A further probe is needed. One choice is to change the occupation of the suspected states, for example with light of sub-gap energy. This works only if the light empties the states at a rate comparable to that at which electrons refill them. With the emission prefactor of 10¹² s⁻¹ used below, refilling takes about 17 µs at the lower edge of the window and less at higher currents. Light that empties each state ten times a second would then leave the deep acceptors full to within 0.02 %, and the curve would not visibly move. States that capture slowly respond much more strongly. Their response must still be separated from that of traps in the insulator.

**Where the conditions fail**

If stress removes old states from the window while creating new ones there, the two swing changes can cancel, and the limit (14) then applies to the net change.

States too slow to follow the sweep also escape, even inside the window. With a rough emission rate prefactor of 10¹² s⁻¹, a level at the lower edge empties in 1.7×10⁻⁵ s, which is fast enough for an ordinary sweep. The channel must also deliver the charge, and at the lowest current this is slower: roughly 3 ms for a channel 10 µm long and 0.3 s for one 100 µm long. A prefactor a million times smaller would make this 17 s, but slow emission alone does not make every such state a fixed charge. Capture speeds up with the electron density, about a thousandfold across the window, so near the upper edge an empty state of this kind fills in roughly 15 ms. If the state starts empty or half filled, an upward sweep lasting seconds is then still stretched. What is needed for a fixed charge thus depends on the starting occupation. A state inside the window that starts full acts as a fixed charge if it empties slowly compared with the sweep, however fast it captures; a level well below the window needs no such condition, because capture keeps it full. One that starts empty must capture slowly at every current of the sweep, and one that starts partly filled must be slow in both.

Heating widens the window and moves it deeper, here by less than 0.1 eV for 50 K. At 350 K, with currents, mobility and N_C held fixed, the flat-film window is −0.500 to −0.292 eV and Δ* is 0.195 eV. The acceptors at −1.50 eV remain hidden.

Discrete charges make the potential uneven. Summing the squared Coulomb potentials of random charges gives a variance

σ² = (q²/4πε)² 2πN ln(r₂/r₁),   (15)

as an energy squared, where ε is the mean of the two permittivities. The cutoffs are a chosen channel distance r₁ = 3 nm and the gate distance r₂ = 100 nm. This yields σ ≈ 53 meV. Averaging e^(−Δ/kT) over a Gaussian spread of Δ multiplies it by exp[σ²/(2k²T²)], which lengthens the hiding distance by σ²/(2kT) ≈ 0.055 eV. The total, 0.222 eV, is below the 0.248 eV between the upper edge and the band-edge donors, but the margin is smaller than the uncertainty of the estimate. Treating the oxide and the film as separate layers with a field-free back gives σ ≈ 64 meV with screening by the old states and 85 meV without, for totals of 0.246 and 0.305 eV. The potential of point charges is also not Gaussian: averaging over random 1/r potentials gives an extra distance of 0.075 eV for r₁ = 3 nm and 0.103 eV for r₁ = 2 nm. Close donor pairs in the interface plane have no 3 nm cutoff at all. Random donors at least 0.3 nm apart change the average swing by roughly 1 to 3 mV/decade and the local swing at the upper edge by roughly 2 to 8 mV/decade. The band-edge donors are therefore only marginally hidden, while the deep acceptors, more than 1 eV from the window, stay hidden. The effect of the uneven potential on the current paths is not included, and since σ is about 2kT it may matter.

**The model beside real devices**

The layer thicknesses, mobility and swing are in the ordinary range for this oxide, as rough values. The 10 mV drain voltage is low; at 0.1 V the computed fresh swing is 116.3 instead of 117.2 mV/decade, and the deep acceptors still leave it unchanged. Shifts of the order of a volt are familiar in stressed devices, but the level energies here are chosen for the argument and do not identify the cause of any measured shift. Real defects need not sit at the interface. If the same number is spread evenly through the film, the deep acceptors shift the curve by 1.417 V and change the swing by −0.87 mV/decade; the band-edge donors give −1.436 V and +0.66 mV/decade. The shifts move by about 2 and 3 % relative to the interface values, and the swing changes stay below the assumed resolution. The remaining computed values are in the numerical output.

Values computed for the example and the checks

```
INPUTS (rough InGaZnO-like values)
T 300 K; kT 25.85 meV; gap 3.1 eV
film 20 nm; insulator 100 nm
relative permittivity: film 10.0, insulator 3.9
Nc 5.0e+18 cm^-3; old states 1.0e+17 cm^-3 eV^-1
old states neutral at -0.35 eV
mobility 10 cm2/Vs; W/L 10; drain 10 mV
current range 1e-13 to 1e-10 A
new states 3.0e+11 cm^-2
BEFORE STRESS
Ci 34.53 nF/cm2; C_old 32.04 nF/cm2
mean electron capacitance 0.56 nF/cm2
n_s at range ends 6.24e+05, 6.24e+08 cm^-2
flat-film Fermi window -0.429 to -0.250 eV
Poisson Fermi window -0.431 to -0.248 eV
window width: 0.183 eV
window share of gap: 5.9 %
swing, Poisson: 117.2 mV/decade
swing, formula: 115.7 mV/decade
full shift qN/Ci: 1.392 V
AFTER STRESS: level eV | shift low, high V | dS mV/decade
deep acceptors: -1.50 | 1.392, 1.392 | 0.00
band-edge donors: 0.00 | -1.392, -1.392 | 0.03
deep donors: -1.50 | 0.000, 0.000 | 0.00
band-edge acceptors: 0.00 | 0.000, 0.000 | 0.03
in-window acceptors: -0.34 | 0.040, 1.354 | 437.76
WHAT THE SWING CAN TELL
swing resolution: 5.0 mV/decade
hiding distance: 0.167 eV
local dS at that distance: 5.11 mV/decade
its window-average dS: 0.72 mV/decade
limit on states filled in window: 3.23e+09 cm^-2
hidden states / this limit: 93 
broad acceptors: center -0.60 eV, sigma 0.30 eV
count from curve 4.967e+10, in window 4.984e+10 cm^-2
NEGLECTED EFFECTS
deep acceptors in film: shift 1.417 V, dS -0.87 mV/decade
band-edge donors in film: shift -1.436 V, dS 0.66 mV/decade
drain 0.1 V: swing 116.3, deep-acceptor dS 0.00 mV/decade
random-charge potential, rms estimate: 53 mV
hiding distance grows by about: 0.055 eV
emission time at lower edge: 1.7e-05 s (rate 1e+12 /s)
depth with 1 s emission time: 0.71 eV
degeneracy error at upper edge: 2.4e-05
confinement energy (mass 0.3): 3.1 meV
shift if mobility falls 10 %: 5.4 mV
insulator field from new charge: 0.139 MV/cm
at 350 K: window -0.500 to -0.292 eV
hiding distance there: 0.195 eV
```
